# Out-of-plane strain of a coherent cubic silicide film on (111): verification in Python

```python
"""
Out-of-plane strain of a cubic film held coherently on its (111) plane.

Result under test:  e_perp = -P * e_par,
    P = 2 (C11 + 2 C12 - 2 C44) / (C11 + 2 C12 + 4 C44),
and P = 2 nu / (1 - nu) for an isotropic film.
e_par : equal in-plane strain, relative to the unstrained film
e_perp: strain along the film normal; the top surface is free of traction
C11, C12, C44: cubic elastic constants (GPa); nu: Poisson's ratio
M     : in-plane stress divided by e_par (GPa)
The independent road rotates the full stiffness tensor into the film frame
and solves for all three out-of-plane strain components.
"""
import numpy as np
from scipy.optimize import brentq, minimize_scalar

N111 = np.ones(3) / np.sqrt(3)
N001 = np.array([0.0, 0.0, 1.0])
T112 = np.array([1.0, 1.0, -2.0]) / np.sqrt(6)


def ratio_111(c11, c12, c44):
    bulk3 = c11 + 2 * c12
    return 2 * (bulk3 - 2 * c44) / (bulk3 + 4 * c44)


def modulus_111(c11, c12, c44):
    bulk3 = c11 + 2 * c12
    return 6 * c44 * bulk3 / (bulk3 + 4 * c44)


def stiffness(c11, c12, c44):
    """Fourth-rank stiffness tensor in cube axes."""
    d = np.eye(3)
    tensor = c12 * np.einsum('ij,kl->ijkl', d, d)
    tensor += c44 * (np.einsum('ik,jl->ijkl', d, d)
                     + np.einsum('il,jk->ijkl', d, d))
    for m in range(3):
        tensor[m, m, m, m] += c11 - c12 - 2 * c44
    return tensor


def film_frame_stiffness(constants, normal):
    t1 = np.cross(normal, [1.0, -0.3, 0.2])
    t1 /= np.linalg.norm(t1)
    rot = np.array([t1, np.cross(normal, t1), normal])
    return np.einsum('ia,jb,kc,ld,abcd->ijkl', rot, rot, rot, rot,
                     stiffness(*constants), optimize=True)


def relax(constants, normal, in_plane):
    """Strain and stress in the film frame with a traction-free surface."""
    c = film_frame_stiffness(constants, normal)
    strain = np.zeros((3, 3))
    strain[:2, :2] = in_plane
    traction = np.einsum('ijkl,kl->ij', c, strain)[:, 2]
    normal_stiffness = c[:, 2, :, 2]
    assert np.linalg.eigvalsh(normal_stiffness).min() > 0
    w = np.linalg.solve(normal_stiffness, -traction)
    strain[:, 2] += w / 2
    strain[2, :] += w / 2
    return strain, np.einsum('ijkl,kl->ij', c, strain)


# ---- random stable crystals: strain ratio, absence of shear, stress, bounds
rng = np.random.default_rng(4)
worst_ratio_error = 0.0
sign_seen = set()
for _ in range(200):
    bulk3 = rng.uniform(50, 700)
    tetragonal = rng.uniform(10, 300)          # C11 - C12
    c12 = (bulk3 - tetragonal) / 3
    trial = (c12 + tetragonal, c12, rng.uniform(5, 500))
    eps, sig = relax(trial, N111, np.eye(2))
    p = ratio_111(*trial)
    worst_ratio_error = max(worst_ratio_error, abs(eps[2, 2] + p))
    assert np.abs(eps[:2, 2]).max() < 1e-10
    assert np.allclose(sig[:2, :2], modulus_111(*trial) * np.eye(2),
                       rtol=1e-9, atol=1e-8)
    assert -1 < -eps[2, 2] < 2
    sign_seen.add(bool(eps[2, 2] > 0))
    q = film_frame_stiffness(trial, N111)[:, 2, :, 2]
    shear = (trial[0] - trial[1] + trial[2]) / 3
    expected = np.diag([shear, shear, (bulk3 + 4 * trial[2]) / 3])
    assert np.allclose(q, expected, atol=1e-8)
assert worst_ratio_error < 1e-10
assert sign_seen == {True, False}

# limits of very soft and very stiff C44, and the sign change between them
soft = -relax((230, 140, 1e-4), N111, np.eye(2))[0][2, 2]
stiff = -relax((230, 140, 1e8), N111, np.eye(2))[0][2, 2]
neutral = -relax((230, 140, 255), N111, np.eye(2))[0][2, 2]
assert abs(soft - 2) < 1e-5 and abs(stiff + 1) < 1e-5
assert abs(neutral) < 1e-10

# ---- isotropic film built from Young's modulus and Poisson's ratio
for nu in (-0.2, 0.0, 0.25, 0.33, 0.45):
    young = 200.0
    compliance = ((1 + nu) * np.eye(3) - nu * np.ones((3, 3))) / young
    block = np.linalg.inv(compliance)
    iso = (block[0, 0], block[0, 1], young / (2 * (1 + nu)))
    for direction in (N111, N001, T112):
        e33 = relax(iso, direction, np.eye(2))[0][2, 2]
        assert abs(e33 + 2 * nu / (1 - nu)) < 1e-10
    assert abs(ratio_111(*iso) - 2 * nu / (1 - nu)) < 1e-10

# ---- worked example: round values, roughly cobalt disilicide on silicon
C = (230.0, 140.0, 80.0)                        # GPa
a_film, a_sub = 0.5365, 0.5430                  # nm
thickness, substrate = 2.0, 500e3               # nm
e_par = a_sub / a_film - 1
P = ratio_111(*C)
M = modulus_111(*C)
e_perp = -P * e_par
eps, sig = relax(C, N111, e_par * np.eye(2))
assert abs(eps[2, 2] - e_perp) < 1e-12
stress = sig[0, 0]
spacing_free = a_film / np.sqrt(3)
spacing = spacing_free * (1 + e_perp)
spacing_sub = a_sub / np.sqrt(3)

# C11 - C12 changed at fixed C11 + 2 C12: (111) is blind to it, (001) is not
C_shifted = (C[0] + 20, C[1] - 10, C[2])
P001 = -relax(C, N001, np.eye(2))[0][2, 2]
P111_shifted = -relax(C_shifted, N111, np.eye(2))[0][2, 2]
P001_shifted = -relax(C_shifted, N001, np.eye(2))[0][2, 2]
assert abs(P111_shifted - P) < 1e-10
assert abs(P001_shifted - P001) > 0.05
assert abs(P001 - 2 * C[1] / C[0]) < 1e-10
C44_iso = (C[0] - C[1]) / 2
P_iso = -relax((C[0], C[1], C44_iso), N111, np.eye(2))[0][2, 2]
assert abs(P_iso - 2 * C[1] / C[0]) < 1e-10

# angle between cube edges, from the deformed edge vectors
nn = np.outer(N111, N111)
deform = (1 + e_par) * (np.eye(3) - nn) + (1 + e_perp) * nn
u, v = deform[:, 0], deform[:, 1]
angle = np.degrees(np.arccos(u @ v / np.linalg.norm(u) / np.linalg.norm(v)))
angle_linear = 90 - np.degrees(2 * (e_perp - e_par) / 3)
assert abs(angle - angle_linear) < 0.02         # second order in strain

# ---- neglected: geometric nonlinearity (quadratic energy in Green strain)
C_cube = stiffness(*C)


def finite_energy(stretch):
    f = (1 + e_par) * (np.eye(3) - nn) + stretch * nn
    green = (f.T @ f - np.eye(3)) / 2
    return 0.5 * np.einsum('ij,ijkl,kl->', green, C_cube, green)


best = minimize_scalar(finite_energy, bounds=(0.95, 1.02), method='bounded',
                       options={'xatol': 1e-10})
e_perp_finite = best.x - 1
assert abs(e_perp_finite - e_perp) < 2 * e_par**2

# ---- neglected: constants that change with strain (assumed sensitivity 5)
sensitivity = 5.0
change = sensitivity * e_par
P_varied = [ratio_111(C[0] * (1 + i * change), C[1] * (1 + j * change),
                      C[2] * (1 + k * change))
            for i in (-1, 1) for j in (-1, 1) for k in (-1, 1)]

# ---- neglected: miscut of the surface toward or away from [11-2]
miscut = 4.0
P_cut, shear_cut = [], []
for tilt in np.radians([-miscut, miscut]):
    normal = np.cos(tilt) * N111 + np.sin(tilt) * T112
    e_cut = relax(C, normal, e_par * np.eye(2))[0]
    P_cut.append(-e_cut[2, 2] / e_par)
    shear_cut.append(np.hypot(e_cut[0, 2], e_cut[1, 2]))

# ---- neglected: thermal expansion (rough coefficients, 1/K)
alpha_film, alpha_sub = 10e-6, 3e-6


def mismatch(temperature):
    dt = temperature - 300.0
    return a_sub * (1 + alpha_sub * dt) / (a_film * (1 + alpha_film * dt)) - 1


# ---- neglected: misfit dislocations, isotropic line-energy estimate
G = (C[0] - C[1] + 3 * C[2]) / 5
K = (C[0] + 2 * C[1]) / 3
nu_avg = (3 * K - 2 * G) / (2 * (3 * K + G))
P_avg = 2 * nu_avg / (1 - nu_avg)


def edge_displacement(x, y):
    """Edge dislocation with unit Burgers vector along x."""
    r2, k = x * x + y * y, 1 - nu_avg
    ux = (np.arctan2(y, x) + x * y / (2 * k * r2)) / (2 * np.pi)
    uy = -((1 - 2 * nu_avg) * np.log(r2) + (x * x - y * y) / r2)
    return np.array([ux, uy / (8 * np.pi * k)])


theta = (np.arange(400) + 0.5) * 2 * np.pi / 400
x, y, step = np.cos(theta), np.sin(theta), 1e-5
dx = (edge_displacement(x + step, y) - edge_displacement(x - step, y))
dy = (edge_displacement(x, y + step) - edge_displacement(x, y - step))
exx, eyy = dx[0] / (2 * step), dy[1] / (2 * step)
exy = (dx[1] + dy[0]) / (4 * step)
density = (exx**2 + eyy**2 + 2 * exy**2
           + nu_avg / (1 - 2 * nu_avg) * (exx + eyy)**2)
line_coefficient = 1 / (4 * np.pi * (1 - nu_avg))
assert abs(density.mean() * 2 * np.pi / line_coefficient - 1) < 1e-6


def film_energy(exx_value):
    s, t = relax(C, N111, np.diag([exx_value, e_par]))
    return 0.5 * np.sum(s * t)


delta = 1e-5
work_rate = (film_energy(e_par + delta) - film_energy(e_par - delta)) \
    / (2 * delta)
assert abs(work_rate / (M * e_par) - 1) < 1e-7


def balance_strain(h, b):
    """In-plane strain at which one more dislocation costs no energy."""
    return G * b * line_coefficient * (np.log(h / b) + 1) / (M * h)


burgers = {'perfect': a_film / np.sqrt(2), 'partial': a_film / np.sqrt(6)}
critical = {name: brentq(lambda h: balance_strain(h, b) - e_par, b, 100)
            for name, b in burgers.items()}
residual = {name: min(e_par, balance_strain(thickness, b))
            for name, b in burgers.items()}

# ---- printed numbers
print(f"C11, C12, C44: {C[0]:.0f}, {C[1]:.0f}, {C[2]:.0f} GPa")
print(f"lattice parameter film, substrate: {a_film:.4f}, {a_sub:.4f} nm")
print(f"film thickness: {thickness:.1f} nm")
print(f"C11+2C12: {C[0] + 2 * C[1]:.0f} GPa")
print(f"largest error of P, 200 random crystals: {worst_ratio_error:.1e}")
print(f"in-plane strain e_par: {100 * e_par:.3f} %")
print(f"ratio P on (111): {P:.4f}")
print(f"out-of-plane strain e_perp: {100 * e_perp:.3f} %")
print(f"volume strain 2 e_par + e_perp: {100 * (2*e_par + e_perp):.3f} %")
print(f"modulus M on (111): {M:.1f} GPa")
print(f"in-plane stress: {stress:.2f} GPa")
print(f"(111) spacing, unstrained film: {spacing_free:.5f} nm")
print(f"(111) spacing, strained film: {spacing:.5f} nm")
print(f"(111) spacing, substrate: {spacing_sub:.5f} nm")
print(f"film spacing relative to substrate: "
      f"{100 * (spacing / spacing_sub - 1):.3f} %")
print(f"cube-edge angle, first order: {angle_linear:.3f} deg")
print(f"cube-edge angle, from edge vectors: {angle:.3f} deg")
print(f"ratio P on (001), same constants: {P001:.4f}")
print(f"e_perp if (001) ratio were used: {-100 * P001 * e_par:.3f} %")
print(f"C44 that would make film isotropic: {C44_iso:.0f} GPa")
print(f"ratio P on (111) with that C44: {P_iso:.4f}")
print(f"Voigt shear modulus: {G:.1f} GPa; Poisson ratio: {nu_avg:.4f}")
print(f"ratio P from Voigt Poisson ratio: {P_avg:.4f}")
print(f"shifted C11, C12: {C_shifted[0]:.0f}, {C_shifted[1]:.0f} GPa")
print(f"P after shift, (111), (001): {P111_shifted:.4f}, "
      f"{P001_shifted:.4f}")
print(f"e_perp with finite-strain energy: {100 * e_perp_finite:.3f} %")
print(f"assumed relative change of constants: {100 * change:.1f} %")
print(f"range of P from that change: {min(P_varied):.3f} to "
      f"{max(P_varied):.3f}")
print(f"P for miscut -{miscut:.0f}, +{miscut:.0f} deg: "
      f"{P_cut[0]:.4f}, {P_cut[1]:.4f}")
print(f"largest tensor shear strain from miscut: "
      f"{100 * max(shear_cut):.3f} %")
print(f"expansion film, substrate: {alpha_film * 1e6:.0f}, "
      f"{alpha_sub * 1e6:.0f} 1e-6/K")
print(f"e_par at 400 K: {100 * mismatch(400):.3f} %")
print(f"e_par at 900 K: {100 * mismatch(900):.3f} %")
print(f"film/substrate thickness ratio: {thickness / substrate:.1e}")
print(f"(111) layers in film: {thickness / spacing:.1f}")
print(f"share of layers at the two faces: "
      f"{100 * 2 * spacing / thickness:.0f} %")
for name, b in burgers.items():
    print(f"{name} dislocation, Burgers length: {b:.3f} nm")
    print(f"{name} dislocation, critical thickness: "
          f"{critical[name]:.2f} nm")
    print(f"{name} dislocation, e_par left at balance: "
          f"{100 * residual[name]:.2f} %")
print("every check passed")
```

Printed output:

```
C11, C12, C44: 230, 140, 80 GPa
lattice parameter film, substrate: 0.5365, 0.5430 nm
film thickness: 2.0 nm
C11+2C12: 510 GPa
largest error of P, 200 random crystals: 8.9e-16
in-plane strain e_par: 1.212 %
ratio P on (111): 0.8434
out-of-plane strain e_perp: -1.022 %
volume strain 2 e_par + e_perp: 1.401 %
modulus M on (111): 294.9 GPa
in-plane stress: 3.57 GPa
(111) spacing, unstrained film: 0.30975 nm
(111) spacing, strained film: 0.30658 nm
(111) spacing, substrate: 0.31350 nm
film spacing relative to substrate: -2.207 %
cube-edge angle, first order: 90.853 deg
cube-edge angle, from edge vectors: 90.846 deg
ratio P on (001), same constants: 1.2174
e_perp if (001) ratio were used: -1.475 %
C44 that would make film isotropic: 45 GPa
ratio P on (111) with that C44: 1.2174
Voigt shear modulus: 66.0 GPa; Poisson ratio: 0.3281
ratio P from Voigt Poisson ratio: 0.9767
shifted C11, C12: 250, 130 GPa
P after shift, (111), (001): 0.8434, 1.0400
e_perp with finite-strain energy: -1.033 %
assumed relative change of constants: 6.1 %
range of P from that change: 0.756 to 0.928
P for miscut -4, +4 deg: 0.8480, 0.8472
largest tensor shear strain from miscut: 0.071 %
expansion film, substrate: 10, 3 1e-6/K
e_par at 400 K: 1.141 %
e_par at 900 K: 0.789 %
film/substrate thickness ratio: 4.0e-06
(111) layers in film: 6.5
share of layers at the two faces: 31 %
perfect dislocation, Burgers length: 0.379 nm
perfect dislocation, critical thickness: 2.34 nm
perfect dislocation, e_par left at balance: 1.21 %
partial dislocation, Burgers length: 0.219 nm
partial dislocation, critical thickness: 1.35 nm
partial dislocation, e_par left at balance: 0.93 %
every check passed
```
